# Twist Angle at Which Graphene Leaves a Model Nickel Spin Gap: test program

```python
"""
Result under test: a graphene K point leaves a disc-shaped majority-spin gap
of radius r, centred on a nickel surface-zone corner, at the twist angle
    theta = 2 asin(r / (2 K)),   K = 4 pi / (3 a),
when both lattices have constant a. Extensions cover unequal lattices, a
finite carrier pocket, higher plane-wave components, grain size and heat.
Symbols: K = graphene corner distance, Kn = nickel corner distance,
p = pocket radius, t = hopping energy, v = Dirac speed.
Lengths are in nm, wavevectors in 1/nm, energies in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, fsolve
from scipy.spatial import Voronoi
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

# Model gap and rough typical material values
gap_radius = 1.0
a_graphene = 0.246
a_nickel_cubic = 0.352
hopping = 2.7
carrier_energy = 0.1
spacing = 0.21
barrier = 4.5
grain_width = 50.0
temperature = 300.0

a_nickel = a_nickel_cubic / np.sqrt(2)
K = 4 * np.pi / (3 * a_graphene)
Kn = 4 * np.pi / (3 * a_nickel)


def exit_angle(radius, k_graphene, k_nickel, shell=1.0):
    """Derived threshold in degrees; shell = |K+G|/K."""
    offset = shell * (k_graphene - k_nickel)
    chord = np.sqrt(radius**2 - offset**2)
    scale = 2 * shell * np.sqrt(k_graphene * k_nickel)
    return np.degrees(2 * np.arcsin(chord / scale))


def rotation(angle_deg):
    x = np.radians(angle_deg)
    return np.array([[np.cos(x), -np.sin(x)], [np.sin(x), np.cos(x)]])


def reciprocal_rows(a):
    direct = a * np.array([[1.0, 0.0], [0.5, np.sqrt(3) / 2]])
    return 2 * np.pi * np.linalg.inv(direct).T


def zone_corners(a):
    """Zone corners as Voronoi vertices of the reciprocal lattice."""
    b = reciprocal_rows(a)
    points = [i * b[0] + j * b[1] for i in range(-5, 6) for j in range(-5, 6)]
    vertices = Voronoi(np.array(points)).vertices
    return vertices[np.linalg.norm(vertices, axis=1) < 70]


bonds = a_graphene / np.sqrt(3) * np.array(
    [[0.0, 1.0], [np.sqrt(3) / 2, -0.5], [-np.sqrt(3) / 2, -0.5]])


def phase_sum(k, angle_deg):
    return np.sum(np.exp(1j * (bonds @ rotation(angle_deg).T) @ k))


# Locate the unrotated Dirac point by a coarse search, then refine it
search = [np.array([x, y]) for x in np.linspace(10, 20, 41)
          for y in np.linspace(-3, 3, 25)]
coarse = min(search, key=lambda k: abs(phase_sum(k, 0.0)))


def dirac_point(angle_deg, start):
    def equations(k):
        value = phase_sum(k, angle_deg)
        return [value.real, value.imag]
    return fsolve(equations, start, xtol=1e-12)


dirac_zero = dirac_point(0.0, coarse)
assert abs(np.linalg.norm(dirac_zero) - K) < 1e-7 * K

corners_matched = zone_corners(a_graphene)
corners_nickel = zone_corners(a_nickel)


def corner_distance(k, corners):
    return np.min(np.linalg.norm(corners - k, axis=1))


def numerical_exit(corners, g_vector):
    def excess(angle):
        k = dirac_point(angle, dirac_zero) + rotation(angle) @ g_vector
        return corner_distance(k, corners) - gap_radius
    return brentq(excess, 0.0, 8.0, xtol=1e-9)


# Ideal and mismatched thresholds
no_g = np.zeros(2)
theta_ideal = exit_angle(gap_radius, K, K)
theta_mismatch = exit_angle(gap_radius, K, Kn)
theta_small = np.degrees(gap_radius / K)
numeric_ideal = numerical_exit(corners_matched, no_g)
numeric_mismatch = numerical_exit(corners_nickel, no_g)
assert abs(numeric_ideal - theta_ideal) < 1e-5
assert abs(numeric_mismatch - theta_mismatch) < 1e-5
assert abs(theta_small - numeric_ideal) < 0.002

# The displacement is tilted by half the twist from the tangent
shift = dirac_point(theta_ideal, dirac_zero) - dirac_zero
tilt = np.degrees(np.arctan2(-shift[0], shift[1]))
assert abs(tilt - theta_ideal / 2) < 1e-4

# Fraction of all orientations that keeps K inside a gap disc
step = 0.05
sweep = np.arange(step / 2, 60, step)
tracked = dirac_zero
inside = 0
for angle in sweep:
    tracked = dirac_point(angle, tracked)
    inside += corner_distance(tracked, corners_nickel) < gap_radius
fraction_sweep = inside / len(sweep)
fraction = 2 * theta_mismatch / 60
assert abs(fraction_sweep - fraction) < 2 * step / 60

# Finite pocket traced on the full tight-binding band
hbar_v = np.sqrt(3) / 2 * a_graphene * hopping
pocket = carrier_energy / hbar_v
theta_touch = exit_angle(gap_radius - pocket, K, Kn)
theta_clear = exit_angle(gap_radius + pocket, K, Kn)


def pocket_distances(angle):
    centre = dirac_point(angle, dirac_zero)
    distances = []
    for phi in np.linspace(0, 2 * np.pi, 72, endpoint=False):
        unit = np.array([np.cos(phi), np.sin(phi)])
        rho = brentq(lambda s: hopping * abs(phase_sum(centre + s * unit, angle))
                     - carrier_energy, 0.0, 1.0)
        distances.append(corner_distance(centre + rho * unit, corners_nickel))
    return np.array(distances)


numeric_touch = brentq(lambda x: pocket_distances(x).max() - gap_radius,
                       0.5, 6.0, xtol=1e-4)
numeric_clear = brentq(lambda x: pocket_distances(x).min() - gap_radius,
                       2.0, 6.0, xtol=1e-4)
# Tolerance covers the band's small departure from a perfect cone
assert abs(numeric_touch - theta_touch) < 0.02
assert abs(numeric_clear - theta_clear) < 0.02

# Higher plane-wave components of the same Bloch state
b_graphene = reciprocal_rows(a_graphene)
g_list = np.array([i * b_graphene[0] + j * b_graphene[1]
                   for i in range(-3, 4) for j in range(-3, 4)])
lengths = np.linalg.norm(dirac_zero + g_list, axis=1) / K
shells = np.unique(np.round(lengths, 5))[:3]
assert np.allclose(shells, [1, 2, np.sqrt(7)], atol=2e-5)
g_second = g_list[np.argmin(abs(lengths - shells[1]))]
theta_second = exit_angle(gap_radius, K, Kn, 2.0)
theta_second_ideal = exit_angle(gap_radius, K, K, 2.0)
assert abs(numerical_exit(corners_nickel, g_second) - theta_second) < 1e-5
assert abs(numerical_exit(corners_matched, g_second)
           - theta_second_ideal) < 1e-5

# Barrier decay: derived law against a two-dimensional grid solution
kappa0_sq = 2 * const.m_e * barrier * const.e / const.hbar**2 * 1e-18
kappa_first = np.sqrt(kappa0_sq + K**2)
kappa_second = np.sqrt(kappa0_sq + (2 * K)**2)
leak_ratio = np.exp(-2 * (kappa_second - kappa_first) * spacing)


def grid_amplitude(q):
    nx, steps_to_surface, nz = 64, 100, 400
    hx = 2 * np.pi / q / nx
    hz = spacing / steps_to_surface
    lateral = diags([1, 1, -2, 1, 1], [-(nx - 1), -1, 0, 1, nx - 1],
                    shape=(nx, nx)) / hx**2
    normal = diags([1, -2, 1], [-1, 0, 1], shape=(nz, nz)) / hz**2
    operator = (kron(normal, identity(nx)) + kron(identity(nz), lateral)
                - kappa0_sq * identity(nx * nz)).tocsc()
    wave = np.cos(q * hx * np.arange(nx))
    source = np.zeros(nx * nz)
    source[:nx] = -wave / hz**2
    field = spsolve(operator, source).reshape(nz, nx)
    return field[steps_to_surface - 1] @ wave / (wave @ wave)


grid_ratio = (grid_amplitude(2 * K) / grid_amplitude(K))**2
# Tolerance covers the finite grid spacing
assert abs(grid_ratio / leak_ratio - 1) < 0.03

# Grain blur: first zero of an explicit sum over rows, for simplicity a apart
blur = 2 * np.pi / grain_width
row_count = int(round(grain_width / a_graphene))
rows = a_graphene * (np.arange(row_count) - (row_count - 1) / 2)
numeric_blur = brentq(lambda dk: np.sum(np.cos(dk * rows)), 0.01, 0.2)
# Tolerance covers rounding the width to a whole number of rows
assert abs(numeric_blur / blur - 1) < 0.01

thermal_energy = const.k * temperature / const.e
thermal_k = thermal_energy / hbar_v

print("INPUTS (material values rough)")
print(f"gap radius                     {gap_radius:.3f} 1/nm")
print(f"gap radius, converted          {gap_radius / 10:.3f} 1/angstrom")
print(f"graphene lattice constant      {a_graphene:.3f} nm")
print(f"nickel cubic constant          {a_nickel_cubic:.3f} nm")
print(f"hopping energy                 {hopping:.2f} eV")
print(f"carrier energy                 {carrier_energy:.2f} eV")
print(f"graphene-nickel spacing        {spacing:.2f} nm")
print(f"barrier height                 {barrier:.2f} eV")
print(f"grain width                    {grain_width:.0f} nm")
print(f"temperature                    {temperature:.0f} K")
print("IDEAL MODEL")
print(f"graphene K distance            {K:.3f} 1/nm")
print(f"ratio r/(2K)                   {gap_radius / (2 * K):.5f}")
print(f"threshold angle, formula       {theta_ideal:.3f} deg")
print(f"threshold angle, root search   {numeric_ideal:.3f} deg")
print(f"threshold angle, converted     {np.radians(theta_ideal):.5f} rad")
print(f"small-angle estimate           {theta_small:.3f} deg")
print(f"shift tilt from tangent        {tilt:.3f} deg")
print("LATTICE MISMATCH")
print(f"nickel surface constant        {a_nickel:.4f} nm")
print(f"nickel corner distance         {Kn:.3f} 1/nm")
print(f"corner offset at zero twist    {K - Kn:.3f} 1/nm")
print(f"threshold with mismatch        {theta_mismatch:.3f} deg")
print(f"orientation fraction, formula  {100 * fraction:.1f} percent")
print(f"orientation fraction, sweep    {100 * fraction_sweep:.1f} percent")
print("FINITE POCKET, WITH MISMATCH")
print(f"hbar times Dirac speed         {hbar_v:.4f} eV nm")
print(f"pocket radius                  {pocket:.3f} 1/nm")
print(f"pocket touches edge, formula   {theta_touch:.2f} deg")
print(f"pocket touches edge, full band {numeric_touch:.2f} deg")
print(f"pocket fully out, formula      {theta_clear:.2f} deg")
print(f"pocket fully out, full band    {numeric_clear:.2f} deg")
print("HIGHER COMPONENTS")
print(f"shell lengths over K           {shells[0]:.3f} {shells[1]:.3f} {shells[2]:.3f}")
print(f"2K threshold, matched          {theta_second_ideal:.3f} deg")
print(f"2K threshold, mismatch         {theta_second:.3f} deg")
print(f"decay constant at K            {kappa_first:.2f} 1/nm")
print(f"decay constant at 2K           {kappa_second:.2f} 1/nm")
print(f"2K/K intensity, formula        {leak_ratio:.2e}")
print(f"2K/K intensity, grid           {grid_ratio:.2e}")
print("OTHER NEGLECTED EFFECTS")
print(f"grain momentum blur            {blur:.3f} 1/nm")
print(f"grain blur as an angle         {np.degrees(blur / K):.2f} deg")
print(f"thermal energy                 {thermal_energy:.4f} eV")
print(f"one k_BT as a wavevector       {thermal_k:.3f} 1/nm")
print(f"one k_BT as an angle           {np.degrees(thermal_k / K):.2f} deg")
print(f"threshold, radius 10% smaller  {exit_angle(0.9 * gap_radius, K, K):.2f} deg")
print(f"threshold, radius 10% larger   {exit_angle(1.1 * gap_radius, K, K):.2f} deg")
print("all tests passed")
```

It prints:

```
INPUTS (material values rough)
gap radius                     1.000 1/nm
gap radius, converted          0.100 1/angstrom
graphene lattice constant      0.246 nm
nickel cubic constant          0.352 nm
hopping energy                 2.70 eV
carrier energy                 0.10 eV
graphene-nickel spacing        0.21 nm
barrier height                 4.50 eV
grain width                    50 nm
temperature                    300 K
IDEAL MODEL
graphene K distance            17.028 1/nm
ratio r/(2K)                   0.02936
threshold angle, formula       3.365 deg
threshold angle, root search   3.365 deg
threshold angle, converted     0.05874 rad
small-angle estimate           3.365 deg
shift tilt from tangent        1.683 deg
LATTICE MISMATCH
nickel surface constant        0.2489 nm
nickel corner distance         16.829 1/nm
corner offset at zero twist    0.199 1/nm
threshold with mismatch        3.318 deg
orientation fraction, formula  11.1 percent
orientation fraction, sweep    11.0 percent
FINITE POCKET, WITH MISMATCH
hbar times Dirac speed         0.5752 eV nm
pocket radius                  0.174 1/nm
pocket touches edge, formula   2.71 deg
pocket touches edge, full band 2.72 deg
pocket fully out, formula      3.92 deg
pocket fully out, full band    3.92 deg
HIGHER COMPONENTS
shell lengths over K           1.000 2.000 2.646
2K threshold, matched          1.682 deg
2K threshold, mismatch         1.553 deg
decay constant at K            20.20 1/nm
decay constant at 2K           35.75 1/nm
2K/K intensity, formula        1.46e-03
2K/K intensity, grid           1.47e-03
OTHER NEGLECTED EFFECTS
grain momentum blur            0.126 1/nm
grain blur as an angle         0.42 deg
thermal energy                 0.0259 eV
one k_BT as a wavevector       0.045 1/nm
one k_BT as an angle           0.15 deg
threshold, radius 10% smaller  3.03 deg
threshold, radius 10% larger   3.70 deg
all tests passed
```
